# Valley repopulation and the hyperfine coupling of a phosphorus donor in silicon under [001] stress

An electron bound to a phosphorus donor in silicon is described here by six valley states. Stress along [001] shifts the two valleys on the $z$ axis relative to the other four. The aim is to find how the contact hyperfine coupling $A$ follows. At each **Pause**, cover the lines below it and answer first.

## The model and its conventions

Number the valleys $+x,-x,+y,-y,+z,-z$. Their donor states are taken as orthonormal, and the bound electron has real amplitudes $c_j$ with $\sum_j c_j^2=1$. The Hamiltonian $H$ has these elements:

- on the diagonal, $\varepsilon_j=0$ for the four $x$ and $y$ valleys and $\varepsilon_j=S$ for the two $z$ valleys;
- between valleys on different axes, $-\Delta$;
- between opposite valleys on one axis, $-\Delta'$.

Both $\Delta$ and $\Delta'$ are positive. A positive $S$ raises the $z$ valleys. The dimensionless strain variable is
$$x=\frac{S}{3\Delta}.$$

At $S=0$ the state with six equal amplitudes, called $A_1$, has energy $-4\Delta-\Delta'$. The two $E$ states have equal amplitudes on opposite valleys and a vanishing total amplitude. Their energy is $2\Delta-\Delta'$, so the $A_1$–$E$ splitting is $6\Delta$, whatever $\Delta'$ is.

The contact coupling is proportional to the electron density at the phosphorus nucleus. Phases are chosen so that every valley state has the same value $\eta$ there, and $\eta$ is taken as independent of strain. Then
$$A\propto|\eta|^2\Big(\sum_j c_j\Big)^2 .$$

**Pause.** What is the ratio $A(x)/A(0)$ in terms of the amplitudes?

At zero strain each amplitude is $1/\sqrt6$, so the squared sum is 6. Therefore
$$\frac{A(x)}{A(0)}=\frac16\Big(\sum_j c_j\Big)^2=|\langle A_1|g\rangle|^2, \tag{1}$$
where $|g\rangle$ is the ground state under strain. The hyperfine ratio is the $A_1$ weight of the ground state.

**Pause.** Six amplitudes are unknown. How many remain after symmetry is used?

All off-diagonal elements of $H$ are negative. By the Perron–Frobenius theorem the ground state is then nondegenerate, and its amplitudes can all be chosen positive. Exchanging opposite valleys, or exchanging the $x$ pair with the $y$ pair, leaves $H$ unchanged. Such an exchange turns the ground state into a positive ground state, which must be the same vector. Two amplitudes remain: $a$ on each of the four $x$ and $y$ valleys, and $b$ on each of the two $z$ valleys.

## Route 1: mixing of two symmetry states

Vectors of the form $(a,a,a,a,b,b)$ are spanned by
$$|A_1\rangle=\frac{1}{\sqrt6}(1,1,1,1,1,1),\qquad |E_\theta\rangle=\frac{1}{\sqrt{12}}(-1,-1,-1,-1,2,2).$$

**Pause.** The strain term is $S$ times the projector onto the two $z$ valleys. Predict its three matrix elements in this basis.

Summing over the two $z$ valleys gives
$$\langle A_1|\cdot|A_1\rangle=\frac{2S}{6}=\frac S3,\qquad \langle E_\theta|\cdot|E_\theta\rangle=\frac{8S}{12}=\frac{2S}{3},\qquad \langle A_1|\cdot|E_\theta\rangle=\frac{4S}{\sqrt{72}}=\frac{\sqrt2\,S}{3}.$$

Add the zero-strain energies and subtract the mean of the two diagonal elements. The remaining matrix is
$$M=\begin{pmatrix}-D/2&t\\ t&D/2\end{pmatrix},\qquad D=6\Delta+\frac S3,\qquad t=\frac{\sqrt2\,S}{3}.$$

**Pause.** Can the $A_1$ weight be found without writing down an eigenvector? Try squaring $M$.

The square is a multiple of the unit matrix:
$$M^2=\frac{R^2}{4}\,\mathbb 1,\qquad R^2=D^2+4t^2=36\Delta^2+4\Delta S+S^2 .$$
The eigenvalues of $M$ are therefore $\pm R/2$, and the projector onto the lower state is
$$P=\frac12\left(\mathbb 1-\frac{2M}{R}\right).$$
It gives 1 on the eigenvector with eigenvalue $-R/2$ and 0 on the other. Its first diagonal element is the $A_1$ weight of the ground state:
$$|\langle A_1|g\rangle|^2=P_{11}=\frac12\left(1+\frac DR\right).$$

Now insert $S=3\Delta x$. The numerator becomes $D=6\Delta(1+x/6)$ and the denominator becomes $R=6\Delta\sqrt{1+x/3+x^2/4}$. With equation (1),
$$\boxed{\frac{A(x)}{A(0)}=\frac12\left[1+\frac{1+x/6}{\sqrt{1+x/3+x^2/4}}\right]} \tag{2}$$

## Route 2: the ground energy and its derivative

This route uses neither $E_\theta$ nor a mixing matrix. It finds the energy from the valley amplitudes and obtains the hyperfine ratio by differentiation.

On states with equal amplitudes on opposite valleys, $H$ acts as
$$K=\mathrm{diag}(\varepsilon_j)-\Delta\,uu^{T},\qquad u=(1,1,1,1,1,1)^T,$$
plus the constant $2\Delta-\Delta'$. The constant changes no amplitude. The positive ground state of $H$ is thus an eigenvector of $K$. The off-diagonal elements of $K$ are negative as well, so a positive eigenvector of $K$ is its ground state.

**Pause.** The density at the nucleus contains $(\sum_j c_j)^2$. Which derivative of the energy of $K$ contains the same quantity?

The parameter $\Delta$ multiplies $-uu^T$. For a nondegenerate, normalized ground state with energy $\mathcal E$, the Hellmann–Feynman theorem at fixed $S$ gives
$$\frac{\partial \mathcal E}{\partial\Delta}=-\Big(\sum_j c_j\Big)^2,\qquad\text{so}\qquad \frac{A(x)}{A(0)}=-\frac16\frac{\partial\mathcal E}{\partial\Delta}. \tag{3}$$

The energy is the remaining unknown. The eigenvalue equation for valley $j$ reads
$$(\varepsilon_j-\mathcal E)\,c_j=\Delta\sum_k c_k .$$
The right-hand side is positive, and so is $c_j$. Hence $\mathcal E$ lies below both 0 and $S$.

**Pause.** Each equation contains the total amplitude. How can the amplitudes be eliminated?

Divide by $\varepsilon_j-\mathcal E$, sum over $j$, and cancel the common nonzero sum:
$$1=\Delta\sum_j\frac{1}{\varepsilon_j-\mathcal E}=\Delta\left[\frac{4}{-\mathcal E}+\frac{2}{S-\mathcal E}\right]. \tag{4}$$
Multiplication by $(-\mathcal E)(S-\mathcal E)$ gives
$$q(\mathcal E)=\mathcal E^2+(6\Delta-S)\,\mathcal E-4\Delta S=0 .$$

**Pause.** Which root belongs to the ground state?

For $S\neq0$, $q(0)=-4\Delta S$ and $q(S)=2\Delta S$ have opposite signs, so one root lies between 0 and $S$. The ground energy lies below both values and is therefore the smaller root. At $S=0$ the roots are 0 and $-6\Delta$, and the condition $\mathcal E<0$ again selects the smaller one. Thus
$$\mathcal E=\frac12\left[S-6\Delta-\sqrt{36\Delta^2+4\Delta S+S^2}\right].$$

Differentiate at fixed $S$:
$$-\frac16\frac{\partial\mathcal E}{\partial\Delta}=\frac12\left[1+\frac{6\Delta+S/3}{\sqrt{36\Delta^2+4\Delta S+S^2}}\right].$$
Division of numerator and denominator by $6\Delta$, with $S=3\Delta x$, reproduces equation (2).

## What each route assumes

Both routes share these premises:

- The electron occupies the ground state within a space of six orthonormal valley states.
- $\Delta$ and $\Delta'$ are positive and do not change with strain.
- Strain enters through the shift $S$ of the $z$ valleys relative to the other four.
- The coupling is of contact form, and all valleys contribute the same strain-independent value $\eta$ at the nucleus.

**Route 1** also uses the equality of the $x$ and $y$ valley energies. This confines the ground state to two basis vectors and makes the square of $M$ proportional to the unit matrix.

**Route 2** also uses the differentiability of a nondegenerate ground energy with respect to $\Delta$. It relies on a match of form: on the states considered, the intervalley coupling and the nuclear density both depend on the total amplitude $\sum_j c_j$. The first equality in (4) does not need equal $x$ and $y$ energies. It also holds for three different axis shifts, provided that opposite valleys remain degenerate.

## Reading the law

**Pause.** Predict the ratio when the $z$ valleys are pushed far up, and when they are pulled far down.

For $x\to+\infty$ the fraction in (2) tends to $1/3$, and the ratio tends to $2/3$. The electron then occupies four valleys with equal amplitudes $1/2$, and $(4\cdot\frac12)^2/6=2/3$. For $x\to-\infty$ the fraction tends to $-1/3$, and the ratio tends to $1/3$. Two valleys with amplitudes $1/\sqrt2$ give the same value, $(2/\sqrt2)^2/6=1/3$.

For small strain, expand the inverse root:
$$\left(1+\frac x3+\frac{x^2}{4}\right)^{-1/2}=1-\frac x6-\frac{x^2}{12}+\frac{11x^3}{216}+\dots$$
Multiplication by $1+x/6$ cancels the linear term, and
$$\frac{A(x)}{A(0)}=1-\frac{x^2}{18}+\frac{x^3}{54}+\dots \tag{5}$$

**Pause.** Does the valley population also start quadratically?

Let $p_z$ be the total population of the two $z$ valleys. Since $S$ multiplies this population in $K$, the Hellmann–Feynman theorem gives
$$p_z=\frac{\partial\mathcal E}{\partial S}=\frac12\left[1-\frac{1/3+x/2}{\sqrt{1+x/3+x^2/4}}\right]=\frac13-\frac{2x}{9}+\dots$$
The population changes linearly. The hyperfine ratio does not, because equal amplitudes maximize $\sum_jc_j$ at fixed norm, and a maximum has no first-order change.

| $x$ | $A(x)/A(0)$ | $p_z$ |
|---|---|---|
| −6 | 0.500 | 0.971 |
| −3 | 0.667 | 0.889 |
| −1 | 0.935 | 0.587 |
| 0 | 1.00 | 0.333 |
| 1 | 0.964 | 0.169 |
| 3 | 0.864 | 0.0554 |
| 6 | 0.789 | 0.0189 |

## From stress to hyperfine ratio

Let $\sigma$ be the uniaxial stress along [001], positive in tension. Hooke's law for a cubic crystal with free side faces reads
$$\sigma=C_{11}e_{zz}+2C_{12}e_{xx},\qquad 0=C_{12}e_{zz}+(C_{11}+C_{12})e_{xx}.$$

**Pause.** The relative valley shift needs $e_{zz}-e_{xx}$. Which combination of the two equations isolates it?

Subtract the second from the first:
$$e_{zz}-e_{xx}=\frac{\sigma}{C_{11}-C_{12}}.$$
With the convention that a valley on axis $i$ shifts by $\Xi_u e_{ii}$ plus a term common to all valleys,
$$S=\frac{\Xi_u\,\sigma}{C_{11}-C_{12}},\qquad x=\frac{\Xi_u\,\sigma}{3\Delta\,(C_{11}-C_{12})}.$$

Take the compiled values $C_{11}=$ 165.64 GPa and $C_{12}=$ 63.94 GPa (Oses 2018, temperature not stated). For a model donor, assume $\Xi_u=$ 9 eV and an $A_1$–$E$ splitting $6\Delta=$ 12 meV. A stress of magnitude 0.1 GPa then gives a strain difference of magnitude 9.83 × 10⁻⁴ and a valley shift of magnitude 8.85 meV.

**Pause.** Which sign of stress reduces the model's hyperfine coupling more?

Compression gives $x=$ −1.47 and a ratio of 0.868. Tension gives $x=$ 1.47 and a ratio of 0.937. Compression reduces the coupling more here. The quadratic part of (5) assigns the same value, 0.879, to both signs; the cubic term has the sign of $x$ and separates them.

## Check yourself

**Problem 1.** At what strain is the hyperfine coupling half its unstrained value? Which stress does this require in the model donor?

*Solution.* The ratio is $1/2$ when the numerator $1+x/6$ vanishes, so $x=-6$ and $S=-18\Delta$. The diagonal energies of $A_1$ and $E_\theta$ then coincide, since $D=0$, and the two states mix equally. The $z$ valleys must be lowered by three times the $A_1$–$E$ splitting. With the assumed parameters this takes a compressive stress of magnitude 0.407 GPa.

**Problem 2.** Express the hyperfine ratio through the population $p_z$ alone.

*Solution.* The populations are $4a^2=1-p_z$ and $2b^2=p_z$. The total amplitude is $4a+2b=2\sqrt{1-p_z}+\sqrt{2p_z}$, so
$$\frac{A(x)}{A(0)}=\frac16\left(2\sqrt{1-p_z}+\sqrt{2p_z}\right)^2 .$$
At $p_z=1/3$ this equals 1. At $p_z=0$ and $p_z=1$ it returns the limits $2/3$ and $1/3$.